**Angle law for the interstitial excess near an implanted window**

Far from a long, shallow window beside a perfect surface sink, the time-integrated interstitial excess is S = Q d θ/(π D_I). Here Q is the number of interstitials released per unit window area, d their mean depth, D_I their diffusivity and θ the angle the window subtends at the observation point. The program asserts that time quadrature of the transient diffusion solution agrees with the image solution, and with the angle law at distant points. It also asserts the error bounds for finite source depth, the mean-depth rule for a skewed profile, and the replacement of d by d + h for an imperfect sink with surface length h, at a distant point much deeper than h. A one-dimensional simulation with slow release, reversible traps and vacancies tests the conservation argument. For the rough silicon-like example, S is 5.0×10¹⁴ s cm⁻³ at 90° and 2.5×10¹⁴ s cm⁻³ at 45°. With the assumed surface length of 0.01 µm and permanent-trap length of 10 µm, the imperfect surface sink is the largest of the neglected effects sized at points A and B, raising S by 9 to 10%. Denser permanent traps can matter more.

## Check in Python

```python
"""
Result under test: beside a perfect surface sink, a long shallow implanted
window gives the far-field time-integrated interstitial excess
    S = Q * d * theta / (pi * D_I)
Q      excess interstitials released per window area
d      mean depth of the release; y is depth, x is lateral position
theta  angle subtended by the window (-a < x < a, y = 0) at the point (x, y)
D_I    interstitial diffusivity
Geometry is in micrometres. The reduced integral J = pi*D_I*S/Q (micrometres)
should approach d*theta. Material values are rough ones for silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import erf, k0

a, d = 1.0, 0.1                  # half-width and source depth, um
dose = 2e13                      # cm^-2
D_I = 2e-7                       # cm^2/s
C_eq = 5e9                       # equilibrium interstitials, cm^-3
DV_CV = 1e3                      # vacancy D times equilibrium C, cm^-1 s^-1
D_B = 4e-17                      # equilibrium boron diffusivity, cm^2/s
tau, anneal = 100.0, 600.0       # release time and anneal time, s
temperature = 1073.0             # K
straggle = 0.03                  # um, vertical and lateral
h_surface = 0.01                 # surface recombination length, um
trap_length = 10.0               # permanent bulk trapping length, um
half_length = 25.0               # half the window length along z, um
marker = 1e17                    # boron marker concentration, cm^-3
D_um = D_I * 1e8                 # um^2/s


def angle(x, y):
    """Angle between the vectors from the point to the two window edges."""
    left, right = np.array([-a - x, -y]), np.array([a - x, -y])
    cosine = left @ right / np.linalg.norm(left) / np.linalg.norm(right)
    return np.arccos(cosine)


def over_window(kernel, x):
    middle = [x] if abs(x) < a else None
    return quad(kernel, -a, a, points=middle, epsabs=1e-12,
                epsrel=1e-10, limit=300)[0]


def J_image(x, y, depth=d):
    """Source and negative image, summed over the window."""
    return 0.5 * over_window(lambda s: np.arctanh(
        2*y*depth / ((x-s)**2 + y**2 + depth**2)), x)


def pulse(t, x, y):
    """Transient excess per unit dose after a sudden release, 1/um."""
    w = np.sqrt(4*D_um*t)
    vertical = np.exp(-((y-d)/w)**2) * -np.expm1(-y*d/(D_um*t))
    lateral = 0.5 * (erf((x+a)/w) - erf((x-a)/w))
    return vertical * lateral / (np.sqrt(np.pi) * w)


def J_time(x, y, end=1e8, released=lambda remaining: 1.0):
    """Time quadrature; released() is the fraction emitted in a given time."""
    def integrand(q):
        t = np.exp(q)
        return t * pulse(t, x, y) * released(end - t)
    return np.pi * D_um * quad(integrand, np.log(1e-6), np.log(end),
                               epsabs=1e-12, epsrel=1e-9, limit=500)[0]


def J_fourier(x, y, h=0.0, length=np.inf):
    """Solution with surface condition S = h dS/dy and bulk trapping."""
    def integrand(k):
        q = np.sqrt(k*k + 1/length**2)
        reflected = (q*h - 1) / (q*h + 1)
        depth_part = np.exp(-q*abs(y-d)) + reflected*np.exp(-q*(y+d))
        return np.cos(k*x) * np.sin(k*a) / k * depth_part / q
    return quad(integrand, 0, 40/abs(y-d), epsabs=1e-10,
                epsrel=1e-9, limit=2000)[0]


def J_finite_length(x, y):
    """Three-dimensional source and image, window of finite length."""
    def kernel(s):
        near = np.hypot(x-s, y-d)
        far = np.hypot(x-s, y+d)
        return np.arcsinh(half_length/near) - np.arcsinh(half_length/far)
    return 0.5 * over_window(kernel, x)


def J_straggle(x, y):
    """Gaussian spread of the release in depth and sideways."""
    nodes, weights = np.polynomial.hermite_e.hermegauss(5)
    weights = weights / weights.sum()
    return sum(wi*wj*J_image(x + straggle*ni, y, d + straggle*nj)
               for ni, wi in zip(nodes, weights)
               for nj, wj in zip(nodes, weights))


# Transient solution, image sum and Fourier solution agree.
points = {"A": (0.0, 1.0), "B": (np.sqrt(2), 1.0), "C": (0.0, 1+np.sqrt(2))}
for x, y in points.values():
    assert abs(J_time(x, y) / J_image(x, y) - 1) < 1e-6
    assert abs(J_fourier(x, y) / J_image(x, y) - 1) < 1e-6

# Angle law against the transient solution far away, in several directions.
for x, y in [(0, 10), (6, 8), (12, 3), (-9, 5)]:
    assert abs(J_time(x, y) / (d*angle(x, y)) - 1) < 1e-3

# Rigorous error bounds at scattered points, including rather close ones.
rng = np.random.default_rng(4)
for x, y in zip(rng.uniform(-4, 4, 60), rng.uniform(0.15, 4, 60)):
    u = d / np.hypot(max(abs(x)-a, 0), y)
    ratio = J_image(x, y) / (d*angle(x, y))
    assert 1/(1+u*u) - 1e-7 < ratio < np.arctanh(u)/u + 1e-7

# Equal angles give nearly equal S at two different places.
equal_angle_ratio = J_image(*points["B"]) / J_image(*points["C"])
assert abs(angle(*points["B"]) - angle(*points["C"])) < 1e-12
assert abs(equal_angle_ratio - 1) < 0.012

# Only the mean depth matters far away: skewed profile 2z/b^2 on 0 < z < b.
b = 0.15
skewed = quad(lambda z: 2*z/b**2 * J_image(3, 8, z), 0, b)[0]
assert abs(skewed / (2*b/3 * angle(3, 8)) - 1) < 1e-3

# Imperfect sink: boundary condition holds, then far field follows d + h.
h_test, step = 0.05, 1e-3
s0, s1, s2 = [J_fourier(0.3, n*step, h_test) for n in range(3)]
assert abs(h_test*(-3*s0 + 4*s1 - s2)/(2*step)/s0 - 1) < 2e-3
sink_ratio = J_fourier(3, 8, h_test) / ((d+h_test)*angle(3, 8))
assert abs(sink_ratio - 1) < 0.01   # relative error at most about h/y

# Bulk trapping: Fourier solution against screened sources and images.
screened = 0.5 * over_window(lambda s: k0(np.hypot(s, 1-d)/trap_length)
                             - k0(np.hypot(s, 1+d)/trap_length), 0.0)
assert abs(J_fourier(0, 1, 0, trap_length)/screened - 1) < 1e-6


def layer_run(recombination, trap_density):
    """Wide-window limit in scaled units: slow release, traps, vacancies.

    Returns D*S for interstitials and for vacancies below the source.
    """
    n, source, probe = 20, 5, 14
    dy, amount, DI, DV, I0, V0 = 1/20, 5.0, 1.0, 0.5, 1.0, 2.0
    capture, escape = 2.0, 1.0

    def curvature(u, surface):
        full = np.concatenate(([surface], u, [u[-2]]))
        return (full[2:] - 2*full[1:-1] + full[:-2]) / dy**2

    def rates(t, state):
        I, V, T = state[:n], state[n:2*n], state[2*n:3*n]
        pairs = recombination * (I*V - I0*V0)
        trapping = capture*I*(trap_density-T) - escape*T
        dI = DI*curvature(I, I0) - pairs - trapping
        dI[source] += amount/dy*np.exp(-t)
        dV = DV*curvature(V, V0) - pairs
        return np.concatenate((dI, dV, trapping,
                               [DI*(I[probe]-I0), DV*(V[probe]-V0)]))

    T0 = trap_density*capture*I0/(capture*I0+escape)
    start = np.concatenate((np.full(n, I0), np.full(n, V0),
                            np.full(n, T0), [0.0, 0.0]))
    run = solve_ivp(rates, (0, 30), start, method="BDF",
                    rtol=1e-7, atol=1e-9)
    assert run.success
    return run.y[-2, -1], run.y[-1, -1], amount*(source+1)*dy


trap_I, trap_V, layer_target = layer_run(0.0, 3.0)
pair_I, pair_V, _ = layer_run(10.0, 3.0)
assert abs(trap_I/layer_target - 1) < 1e-4
assert abs((pair_I-pair_V)/layer_target - 1) < 1e-4
assert pair_I < layer_target - 0.05     # recombination really acts here

# Worked example.
print("Rough silicon-like inputs")
print(f"window width = {2*a:.1f} um; source depth = {d:.2f} um")
print(f"dose Q = {dose:.1e} cm^-2; D_I = {D_I:.1e} cm^2/s")
print(f"C_I* = {C_eq:.1e} cm^-3; D_V C_V* = {DV_CV:.1e} cm^-1 s^-1")
print(f"boron D* = {D_B:.1e} cm^2/s; temperature = {temperature:.0f} K")
print(f"release time = {tau:.0f} s; anneal time = {anneal:.0f} s")
print(f"straggle = {straggle:.2f} um; surface length h = {h_surface:.2f} um")
print(f"bulk trap length = {trap_length:.0f} um; "
      f"window length = {2*half_length:.0f} um")
prefactor = dose*d*1e-4/(np.pi*D_I)
print(f"Q d/(pi D_I) = {prefactor:.4e} s cm^-3 per radian")
for name, (x, y) in points.items():
    th = angle(x, y)
    S = prefactor*th
    seconds = S/C_eq
    extra = D_B*seconds
    u = d/np.hypot(max(abs(x)-a, 0), y)
    print(f"{name}: x = {x:.3f} um, y = {y:.3f} um, "
          f"angle = {np.degrees(th):.2f} deg = {th:.4f} rad")
    print(f"  S = {S:.4e} s cm^-3 = {S*1e6:.4e} s m^-3")
    print(f"  S/C_I* = {seconds:.4e} s; extra boron Dt = {extra:.3e} cm^2")
    print(f"  boron spread sqrt(2 Dt) = {np.sqrt(2*extra)*1e7:.1f} nm")
    print(f"  image solution/angle law = {J_image(x, y)/(d*th):.5f}; "
          f"bounds {1/(1+u*u):.5f} to {np.arctanh(u)/u:.5f}")
print(f"S at B / S at C, image solution = {equal_angle_ratio:.5f}")
ordinary = np.sqrt(2*D_B*anneal)*1e7
print(f"boron spread without excess = {ordinary:.2f} nm")
mean_ratio = prefactor*angle(0, 1)/C_eq/tau
print(f"A: S/(C_I* x release time) = {mean_ratio:.0f}")
xe, ye = 1.15, 0.10001
print(f"near edge (x = {xe:.2f}, y = {ye:.2f} um): image/angle law = "
      f"{J_image(xe, ye)/(d*angle(xe, ye)):.3f}")

print("Neglected effects, change of S in percent")
for name in "AB":
    x, y = points[name]
    base = J_image(x, y)
    done = J_time(x, y, anneal, lambda left: -np.expm1(-left/tau))
    changes = {
        "straggle, untruncated Gaussian": J_straggle(x, y)/base - 1,
        "imperfect surface sink": J_fourier(x, y, h_surface)/base - 1,
        "permanent bulk traps": J_fourier(x, y, 0, trap_length)/base - 1,
        "finite window length": J_finite_length(x, y)/base - 1,
        "finite anneal time": done/base - 1,
        "vacancy depletion, at most":
            -DV_CV*anneal/(D_I*prefactor*angle(x, y))}
    for label, change in changes.items():
        print(f"{name}: {label} = {100*change:+.3f} %")

slope = (J_image(0, 1.001) - J_image(0, 0.999))/0.002     # dimensionless
drift = D_B/C_eq*dose/(np.pi*D_I)*abs(slope)*1e7
print(f"A: marker drift scale in interstitial gradient = {drift:.2f} nm")
kT = const.k*temperature
band = 2*(2*np.pi*const.m_e*kT/const.h**2)**1.5*1e-6
gap, mass_e, mass_h = 0.85, 1.1, 1.0       # eV at temperature; units of m_e
n_i = band*(mass_e*mass_h)**0.75*np.exp(-gap*const.e/(2*kT))
holes = marker/2 + np.hypot(marker/2, n_i)
print(f"rough gap = {gap:.2f} eV; density masses = {mass_e:.1f}, "
      f"{mass_h:.1f} m_e; n_i = {n_i:.2e} cm^-3")
print(f"marker = {marker:.1e} cm^-3; hole excess over n_i = "
      f"{100*(holes/n_i-1):.1f} %")
print(f"layer test, scaled: Qd = {layer_target:.4f}; "
      f"D_I S_I with traps = {trap_I:.4f}")
print(f"  with vacancies: D_I S_I = {pair_I:.4f}, D_V S_V = {pair_V:.4f}, "
      f"difference = {pair_I-pair_V:.4f}")
print("all good")
```

Running it gives:

```
Rough silicon-like inputs
window width = 2.0 um; source depth = 0.10 um
dose Q = 2.0e+13 cm^-2; D_I = 2.0e-07 cm^2/s
C_I* = 5.0e+09 cm^-3; D_V C_V* = 1.0e+03 cm^-1 s^-1
boron D* = 4.0e-17 cm^2/s; temperature = 1073 K
release time = 100 s; anneal time = 600 s
straggle = 0.03 um; surface length h = 0.01 um
bulk trap length = 10 um; window length = 50 um
Q d/(pi D_I) = 3.1831e+14 s cm^-3 per radian
A: x = 0.000 um, y = 1.000 um, angle = 90.00 deg = 1.5708 rad
  S = 5.0000e+14 s cm^-3 = 5.0000e+20 s m^-3
  S/C_I* = 1.0000e+05 s; extra boron Dt = 4.000e-12 cm^2
  boron spread sqrt(2 Dt) = 28.3 nm
  image solution/angle law = 1.00106; bounds 0.99010 to 1.00335
B: x = 1.414 um, y = 1.000 um, angle = 45.00 deg = 0.7854 rad
  S = 2.5000e+14 s cm^-3 = 2.5000e+20 s m^-3
  S/C_I* = 5.0000e+04 s; extra boron Dt = 2.000e-12 cm^2
  boron spread sqrt(2 Dt) = 20.0 nm
  image solution/angle law = 0.99893; bounds 0.99154 to 1.00286
C: x = 0.000 um, y = 2.414 um, angle = 45.00 deg = 0.7854 rad
  S = 2.5000e+14 s cm^-3 = 2.5000e+20 s m^-3
  S/C_I* = 5.0000e+04 s; extra boron Dt = 2.000e-12 cm^2
  boron spread sqrt(2 Dt) = 20.0 nm
  image solution/angle law = 1.00044; bounds 0.99829 to 1.00057
S at B / S at C, image solution = 0.99850
boron spread without excess = 2.19 nm
A: S/(C_I* x release time) = 1000
near edge (x = 1.15, y = 0.10 um): image/angle law = 0.919
Neglected effects, change of S in percent
A: straggle, untruncated Gaussian = +0.000 %
A: imperfect surface sink = +9.327 %
A: permanent bulk traps = -1.775 %
A: finite window length = -0.102 %
A: finite anneal time = -0.252 %
A: vacancy depletion, at most = -0.600 %
B: straggle, untruncated Gaussian = +0.000 %
B: imperfect surface sink = +9.976 %
B: permanent bulk traps = -3.051 %
B: finite window length = -0.203 %
B: finite anneal time = -0.255 %
B: vacancy depletion, at most = -1.200 %
A: marker drift scale in interstitial gradient = 0.26 nm
rough gap = 0.85 eV; density masses = 1.1, 1.0 m_e; n_i = 1.84e+18 cm^-3
marker = 1.0e+17 cm^-3; hole excess over n_i = 2.8 %
layer test, scaled: Qd = 1.5000; D_I S_I with traps = 1.5000
  with vacancies: D_I S_I = 0.8388, D_V S_V = -0.6612, difference = 1.5000
all good
```
